**Occupied bandwidth of the electron gas at $r_s=4$: Hartree-Fock, static COHSEX, Lundqvist plasmon pole and $G_0W_0$**

The program evaluates one-shot self-energies at $k=0$ and $k=k_F$ in Hartree atomic units, where $\varepsilon_F$ is the Fermi energy, $\omega_p$ the plasma frequency and $\omega_q^2=\omega_p^2+k_F^2q^2/3+q^4/4$ the Lundqvist pole. With $D=\mathrm{Re}\,\Sigma(0,0)-\Sigma(k_F,\varepsilon_F)$, $Z_0=1/(1-\partial_\omega\mathrm{Re}\,\Sigma)$ at $k=0$ and $E_0=\mathrm{Re}\,\Sigma(0,E_0)-\Sigma(k_F,\varepsilon_F)$, the bandwidth is $\varepsilon_F-D$ (on shell), $\varepsilon_F-Z_0D$ (linearized) or $\varepsilon_F-E_0$ (full). It asserts the exchange formula, the Lindhard function and the screened exchange against direct momentum quadrature, the static limits of the pole model, the RPA dispersion coefficient $3/5$, and $\Sigma_{COH}=-\omega_p/(2\sqrt{\omega_p+k_F^2/3})$ for pole screening. It asserts that the imaginary-axis routine fed with the pole interaction reproduces the logarithmic formula and its $Z$ factors, that the $1/\lambda$ and $1/\lambda^2$ coefficients of the expansion about the static limit are correct when the pole frequencies are scaled by $\lambda$, and that $\Sigma_c(k_F,\varepsilon_F)$ equals the density derivative of the RPA correlation energy. It also asserts agreement of $\Sigma_c(0,\omega)$ with a real-axis spectral integration, the f-sum rule at each $q$, and the ordering Hartree-Fock > COHSEX > free > pole and $G_0W_0$. The output shows bandwidths of 3.132 eV (free), 7.288 eV (Hartree-Fock), 3.282 and 3.287 eV (COHSEX with RPA and pole screening), 2.963 eV (pole, full) and 2.922 eV ($G_0W_0$, full), with a Lorentzian estimate $2Z\,\mathrm{Im}\,\Sigma$ of 0.449 eV for the $G_0W_0$ linewidth at the band bottom.

## Program and output

```python
# Uniform electron gas, rs = 4, Hartree atomic units, T = 0, free G0.
# Result under test: occupied bandwidths obey HF > static COHSEX > free > plasmon pole, G0W0,
# with Sigma_COH(pole) = -wp/(2 sqrt(wp + kF^2/3)) and Sigma_c^G0W0(kF,eF) = d(n ec_RPA)/dn.
# Symbols: kF, eF Fermi momentum and energy; wp plasma frequency; wq Lundqvist pole,
# wq^2 = wp^2 + kF^2 q^2/3 + q^4/4; wc(q,w) = 1/eps(q,w) - 1; om electron frequency;
# x = om - |k+q|^2/2; D = Re Sigma(0,0) - Sigma(kF,eF); E0 solves
# E0 = Re Sigma(0,E0) - Sigma(kF,eF); bandwidths: eF - D, eF - Z0 D, eF - E0.
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants

eV = physical_constants['Hartree energy in eV'][0]
pi = np.pi
rs = 4.0
kF = (9*pi/4)**(1/3)/rs
eF = kF**2/2
wp = np.sqrt(3/rs**3)

def panels(edges, n):
    t, w = leggauss(n)
    a, b = edges[:-1, None], edges[1:, None]
    return ((a+b)/2+(b-a)/2*t).ravel(), ((b-a)/2*w).ravel()
def graded(a, b, levels, ratio, n):
    s = np.concatenate(([0.0], ratio**np.arange(levels, -1, -1)))
    h = (b-a)/2
    return panels(np.concatenate((a+h*s, (b-h*s[::-1])[1:])), n)
def tail(start, n):
    t, w = panels(np.array([0.0, 1.0]), n)
    return start/t, w*start/t**2
def qgrid(breaks, kf=kF, levels=6):
    pts = [0.0]
    for b in sorted(list(breaks)+[kf, 2*kf, 4*kf]):
        if b > pts[-1]+1e-9 and b <= 4*kf:
            pts.append(b)
    parts = [graded(a, b, levels, 0.3, 6) for a, b in zip(pts[:-1], pts[1:])]+[tail(4*kf, 24)]
    return np.concatenate([p[0] for p in parts]), np.concatenate([p[1] for p in parts])
n1, w1 = panels(np.concatenate(([0.0], np.geomspace(1e-7, 1e4, 29))), 6)
n2, w2 = tail(1e4, 6)
nu, wnu = np.concatenate((n1, n2)), np.concatenate((w1, w2))

def g_series_rest(a):
    b, acc = 1/a**2, 0
    for j in range(12, 0, -1):
        acc = (acc+4/((2*j+1)*(2*j+3)))*b
    return acc/a
def g(a):
    out = np.empty(a.shape, complex)
    big = abs(a) > 6
    s = a[~big]
    out[~big] = (1-s*s)*np.log((s+1)/(s-1))+2*s
    out[big] = 4/(3*a[big])+g_series_rest(a[big])
    return out
def chi0(q, w, kf=kF):
    q, w = np.broadcast_arrays(np.atleast_1d(q).astype(float), np.atleast_1d(w).astype(complex))
    z, u = q/(2*kf), w/(q*kf)+1e-30j
    am, ap = z-u, z+u
    far = (abs(am) > 6) & (abs(ap) > 6)
    s = np.empty(z.shape, complex)
    s[far] = 8/3*z[far]/(z[far]**2-u[far]**2)+g_series_rest(am[far])+g_series_rest(ap[far])
    s[~far] = g(am[~far])+g(ap[~far])
    return -kf/pi**2*s/(8*z)
def eps(q, w): return 1-4*pi/q**2*chi0(q, w)
def wc_rpa(q, w):
    y = 4*pi/q**2*chi0(q, w)
    return y/(1-y)
def wq(q): return np.sqrt(wp**2+kF**2*q**2/3+q**4/4)
def wc_pp(q, w): return wp**2/(w**2-wq(q)**2)+0j
def mu_max(k, q):
    if k == 0:
        return np.where(q < kF, 1.0, -1.0)
    return np.clip((kF**2-k*k-q*q)/(2*k*q), -1, 1)
def integ(f, pts):
    return sum(quad(f, a, b, epsabs=1e-13, epsrel=1e-11, limit=200)[0] for a, b in zip(pts[:-1], pts[1:]))

def sigma_x(k):
    y = k/kF
    if y == 0: return -2*kF/pi
    if y == 1: return -kF/pi
    return -2*kF/pi*(0.5+(1-y*y)/(4*y)*np.log(abs((1+y)/(1-y))))
def cohsex(k, wc):
    q, w = qgrid([abs(kF-k), kF+k])
    w0 = wc(q, 0.0).real
    return -2/pi*np.sum(w*(1+w0)*(mu_max(k, q)+1)/2), np.sum(w*w0)/pi
def sigma_c_pole(k, om, lam=1.0):
    def f(q):
        w = lam*wq(q)
        A = om-(k*k+q*q)/2
        if k == 0:
            br = 1/(A+w) if q < kF else 1/(A-w)
        else:
            m, kq = mu_max(k, q), k*q
            br = (np.log1p(kq*(1+m)/(A+w-kq*m))-np.log1p(kq*(1-m)/(w-A+kq*m)))/(2*kq)
        return (lam*wp)**2/(2*w)*br
    return 2/pi*integ(f, sorted({0.0, abs(kF-k), kF+k, 4*kF})+[np.inf])
def sigma_c_contour(k, om, wc):
    p = np.sqrt(2*max(om, 0.0))
    br = [abs(k-p), k+p, abs(kF-k), kF+k]
    if k == 0 and om < 0:
        r = np.sqrt(kF**2+4*om)
        br += [-om/kF, (kF-r)/2, (kF+r)/2]
    q, w = qgrid(br)
    w0 = wc(q, 0.0).real
    static = np.sum(w*w0*(0.5-(mu_max(k, q)+1)/2))
    Q, N = q[:, None], nu[None, :]
    A = om-(k*k+Q*Q)/2
    if k == 0:
        kern = A/(A*A+N*N)
    else:
        den = (A-k*Q)**2+N*N
        arg = 4*A*k*Q/den
        kern = np.where(abs(arg) < 0.5, np.log1p(np.clip(arg, -0.5, 0.5)),
                        np.log(((A+k*Q)**2+N*N)/den))/(4*k*Q)
    line = -w@((wc(Q, 1j*N).real-w0[:, None])*kern)@wnu/pi
    if k == 0:
        m = (q*q/2 > om) & (q < kF)
        res = -np.sum(w[m]*(wc(q[m], q[m]**2/2-om)-w0[m]))
    else:
        lo = np.maximum(min(om, eF), (k-q)**2/2)
        width = np.minimum(max(om, eF), (k+q)**2/2)-lo
        m = width > 0
        res = 0j
        if m.any():
            t, wt = panels(np.array([0.0, 1.0]), 12)
            e = lo[m, None]+width[m, None]*t
            av = (wc(q[m, None], abs(e-om))-w0[m, None])@wt*width[m]/(2*k*q[m])
            res = np.sign(om-eF)*np.sum(w[m]*av)
    return 2/pi*(static+line+res)
def plasmon(q):
    top = (q*kF+q*q/2)*(1+1e-12)
    if eps(q, top)[0].real >= 0: return None
    w = brentq(lambda y: eps(q, y)[0].real, top, top+5*wp, xtol=1e-14)
    return w, 1e-14/eps(q, w+1e-14j)[0].imag
def sigma_c_spectral_k0(om):
    qs, ws = qgrid([np.sqrt(2*max(om, 0.0))], levels=5)
    total, worst = 0j, 0.0
    for q, wgt in zip(qs, ws):
        top, mid, p = q*kF+q*q/2, abs(q*kF-q*q/2), q*q/2-om
        pts = [0.0, mid, top] if q < 2*kF else [mid, top]
        pole = q < kF and 0 < p < top
        if pole: pts = sorted(pts+[p])
        seg = [graded(a, b, 40, 0.6, 8) for a, b in zip(pts[:-1], pts[1:])]
        y, wy = np.concatenate([s[0] for s in seg]), np.concatenate([s[1] for s in seg])
        b = -wc_rpa(q, y).imag/pi
        fsum = np.sum(wy*y*b)
        if pole:
            bp = -wc_rpa(q, p)[0].imag/pi
            d = y-p
            d[d == 0] = 1.0
            val = np.sum(wy*(b-bp)/d)+bp*np.log((top-p)/p)+1j*pi*bp
        elif q < kF:
            val = np.sum(wy*b/(y-p))
        else:
            val = -np.sum(wy*b/(y+p))
        pl = plasmon(q)
        if pl:
            fsum += pl[0]*pl[1]
            val += pl[1]/(pl[0]-p) if q < kF else -pl[1]/(pl[0]+p)
        worst = max(worst, abs(2*fsum/wp**2-1))
        total += wgt*val
    return 2/pi*total, worst
def ec_volume(kf):
    q, w = qgrid([], kf)
    y = -(4*pi/q[:, None]**2*chi0(q[:, None], 1j*nu[None, :], kf)).real
    return (w*q*q)@(np.log1p(y)-y)@wnu/(4*pi**3)

# exchange against an integral over occupied momenta
for k in (1e-3*kF, 0.5*kF, kF):
    num = -integ(lambda p: p*np.log(abs((k+p)/(k-p))), sorted({0.0, k, kF}))/(pi*k)
    assert abs(num-sigma_x(k)) < 1e-8
assert abs(sigma_x(1e-3*kF)-sigma_x(0)) < 1e-6
# Lindhard function against its definition
pg, wpg = panels(np.array([0.0, kF]), 200)
mg, wmg = leggauss(200)
for q, w in ((0.4, 0.1+0.03j), (1.2, 0.5+0.05j), (0.02, 0.3j), (0.7, 0.2j), (8.0, 1.0j)):
    dl = q*pg[:, None]*mg+q*q/2
    ref = (wpg*pg**2)@(1/(w-dl)-1/(w+dl))@wmg/(2*pi**2)
    assert abs(chi0(q, w)[0]/ref-1) < 1e-7
# limits of the pole model and the RPA plasmon dispersion
assert abs((1+wc_pp(0.01*kF, 0.0))/(1+wc_rpa(0.01*kF, 0.0)[0])-1) < 1e-3
assert abs(wc_pp(30*kF, 0.0)/wc_rpa(30*kF, 0.0)[0]-1) < 5e-3
disp = (plasmon(0.05*kF)[0]**2-wp**2)/(0.05*kF*kF)**2
assert abs(disp/0.6-1) < 0.01
# static COHSEX
stat = {(nm, k): cohsex(k, wc) for nm, wc in (('RPA', wc_rpa), ('PP', wc_pp)) for k in (0, kF)}
for k in (0, kF):
    qq = np.sqrt(k*k+pg[:, None]**2-2*k*pg[:, None]*mg)
    for nm, Wq in (('RPA', 4*pi/(qq**2-4*pi*chi0(qq, 0.0).real)),
                   ('PP', 4*pi*(kF**2/3+qq**2/4)/wq(qq)**2)):
        assert abs(-(wpg*pg**2)@Wq@wmg/(4*pi**2)-stat[nm, k][0]) < 1e-6
coh_closed = -wp/(2*np.sqrt(wp+kF**2/3))
assert abs(stat['PP', 0][1]-coh_closed) < 1e-7
# contour routine with the pole W against the logarithmic formula
for k, om in ((0, 0.0), (0, 0.02), (0, -0.02), (kF, eF), (kF, 0.06), (kF, 0.15), (0.5*kF, 0.05)):
    assert abs(sigma_c_contour(k, om, wc_pp)-sigma_c_pole(k, om)) < 1e-6
def zfac(f, k, om, h=1e-3): return 1/(1-(f(k, om+h)-f(k, om-h)).real/(2*h))
gw = lambda k, om: sigma_c_contour(k, om, wc_rpa)
for k in (0, kF):
    zc = zfac(lambda a, b: sigma_c_contour(a, b, wc_pp), k, k*k/2)
    assert abs(zc-zfac(sigma_c_pole, k, k*k/2)) < 1e-4
# dynamic SEX and COH by explicit angular quadrature
dyn = {}
tm, wm = panels(np.array([0.0, 1.0]), 40)
for k in (0, kF):
    q, w = qgrid([])
    Q, span = q[:, None], (mu_max(k, q)+1)[:, None]
    xo = -Q*Q/2-k*Q*(-1+span*tm)
    xa = -Q*Q/2-k*Q*(-1+2*tm)
    occ_den = np.where(span > 0, xo**2-wq(Q)**2, 1.0)
    sx = -2/pi*w@(span/2*(1+wp**2/occ_den))@wm
    ch = 2/pi*w@(wp**2/(2*wq(Q))/(xa-wq(Q)))@wm
    dyn[k] = (sx, ch)
    assert abs(sx+ch-sigma_x(k)-sigma_c_pole(k, k*k/2)) < 1e-6
# expansion about the static limit: pole frequencies scaled by lam at fixed static W
def excess(k, lam): return sigma_x(k)+sigma_c_pole(k, k*k/2, lam)-sum(stat['PP', k])
c1 = 2/pi*integ(lambda q: q*q*wp**2/(4*wq(q)**3), [0, 2*kF, np.inf])
av0 = lambda q: q**4/4*(1 if q < kF else -1)
avF = lambda q: -(kF*q**3/2+q**5/(24*kF)) if q < 2*kF else -(q**4/4+kF**2*q*q/3)
c2 = 2/pi*integ(lambda q: wp**2*(av0(q)-avF(q))/(2*wq(q)**4), [0, kF, 2*kF, np.inf])
for k in (0, kF):
    assert abs(excess(k, 1e4)) < 1e-4 and abs(1e3*excess(k, 1e3)/c1-1) < 0.01
c2_num = 200**2*(excess(0, 200.0)-excess(kF, 200.0))
assert c2 > 0 and abs(c2_num/c2-1) < 0.05
# G0W0 at kF against the RPA chemical potential
dens = lambda kf: kf**3/(3*pi**2)
ka, kb = kF*1.001, kF*0.999
mu_c = (ec_volume(ka)-ec_volume(kb))/(dens(ka)-dens(kb))
gwF, gw0 = gw(kF, eF), gw(0, 0.0)
assert abs(gwF-mu_c) < 1e-5
# quasiparticle solutions
out = {}
for nm, f in (('PP', sigma_c_pole), ('G0W0', gw)):
    sF = sigma_x(kF)+np.real(f(kF, eF))
    s0 = sigma_x(0)+np.real(f(0, 0.0))
    E0 = brentq(lambda E: sigma_x(0)+np.real(f(0, E))-sF-E, -0.02, 0.04, xtol=1e-9)
    out[nm] = dict(s0=s0, sF=sF, D=s0-sF, Z0=zfac(f, 0, 0.0), ZF=zfac(f, kF, eF), E0=E0)
    assert abs(out[nm]['Z0']*out[nm]['D']-E0) < 1e-3 and 0 < E0 < out[nm]['D']
# G0W0 at k = 0 against real-axis spectral integration
E0 = out['G0W0']['E0']
gwE = gw(0, E0)
for om, val in ((0.0, gw0), (E0, gwE)):
    sp, worst = sigma_c_spectral_k0(om)
    assert worst < 1e-4 and abs(sp-val) < 2e-5
W_hf = eF+sigma_x(kF)-sigma_x(0)
W_st = {nm: eF+stat[nm, kF][0]-stat[nm, 0][0] for nm in ('RPA', 'PP')}
assert W_hf > max(W_st.values()) and min(W_st.values()) > eF
assert max(W_st.values())-eF < 0.1*(W_hf-eF)

print(f"rs = {rs:.1f} bohr, kF = {kF:.5f} 1/bohr, kTF^2 = {4*kF/pi:.5f} 1/bohr^2")
print(f"eF = {eF:.5f} Ha, wp = {wp:.5f} Ha, 1 Ha = {eV:.4f} eV")
print(f"wq at kF = {wq(kF):.5f} Ha, at 2kF = {wq(2*kF):.5f} Ha")
print(f"static 1/eps at kF: RPA {1+wc_rpa(kF, 0.0)[0].real:.4f}, PP {1+wc_pp(kF, 0.0).real:.4f}")
print(f"RPA (w^2-wp^2)/(kF q)^2 at q = 0.05 kF: {disp:.4f}")
print(f"Sigma_x(0) = {sigma_x(0):.5f} Ha, Sigma_x(kF) = {sigma_x(kF):.5f} Ha")
for nm in ('RPA', 'PP'):
    a, b = stat[nm, 0], stat[nm, kF]
    print(f"COHSEX {nm}: SEX(0) = {a[0]:.5f} Ha, SEX(kF) = {b[0]:.5f} Ha, COH = {a[1]:.5f} Ha")
    print(f"COHSEX {nm}: Sigma(0) = {sum(a):.5f} Ha, Sigma(kF) = {sum(b):.5f} Ha, D = {sum(a)-sum(b):.5f} Ha")
print(f"COH PP closed form = {coh_closed:.5f} Ha")
print(f"PP dynamic SEX(0) = {dyn[0][0]:.5f} Ha, SEX(kF) = {dyn[kF][0]:.5f} Ha")
print(f"PP dynamic COH(0) = {dyn[0][1]:.5f} Ha, COH(kF) = {dyn[kF][1]:.5f} Ha")
print(f"1/lam coefficient = {c1:.5f} Ha; lam*excess at lam=1000: k=0 {1e3*excess(0, 1e3):.5f}, kF {1e3*excess(kF, 1e3):.5f} Ha")
print(f"1/lam^2 coefficient of D = {c2:.5f} Ha; numerical at lam=200: {c2_num:.5f} Ha")
print(f"PP D minus PP-COHSEX D at lam=1: {excess(0, 1.0)-excess(kF, 1.0):.5f} Ha")
print(f"RPA ec = {ec_volume(kF)/dens(kF):.5f} Ha, d(n ec)/dn = {mu_c:.5f} Ha")
print(f"G0W0 Sigma_c(kF,eF) = {gwF.real:.5f} Ha")
print(f"G0W0 Sigma_c(0,0) = {gw0.real:.5f} + {gw0.imag:.5f} i Ha")
print(f"G0W0 Sigma_c(0,E0): contour {gwE.real:.5f} + {gwE.imag:.5f} i, spectral {sp.real:.5f} + {sp.imag:.5f} i Ha")
print(f"largest relative f-sum error over q = {worst:.1e}")
print(f"PP Sigma_c(0,0) = {sigma_c_pole(0, 0.0):.5f} Ha, Sigma_c(kF,eF) = {sigma_c_pole(kF, eF):.5f} Ha")
for nm, o in out.items():
    print(f"{nm}: Re Sigma(0,0) = {o['s0']:.5f} Ha, Sigma(kF,eF) = {o['sF']:.5f} Ha, D = {o['D']:.5f} Ha")
    print(f"{nm}: Z0 = {o['Z0']:.4f}, ZF = {o['ZF']:.4f}, Z0*D = {o['Z0']*o['D']:.5f} Ha, E0 = {o['E0']:.5f} Ha")
gam = 2*zfac(gw, 0, E0)*gwE.imag
print(f"G0W0 Z at E0 = {zfac(gw, 0, E0):.4f}, Lorentzian width estimate at k=0 = {gam:.5f} Ha = {gam*eV:.3f} eV")
rows = [('free', eF), ('Hartree-Fock', W_hf), ('COHSEX RPA', W_st['RPA']), ('COHSEX PP', W_st['PP'])]
for nm, o in out.items():
    rows += [(nm+' on-shell', eF-o['D']), (nm+' linearized', eF-o['Z0']*o['D']), (nm+' full', eF-o['E0'])]
for nm, W in rows:
    print(f"bandwidth {nm}: {W:.5f} Ha = {W*eV:.3f} eV, change {(W-eF)*eV:+.3f} eV, ratio {W/eF:.4f}")
print("tests ok")
```

Output:

```
rs = 4.0 bohr, kF = 0.47979 1/bohr, kTF^2 = 0.61089 1/bohr^2
eF = 0.11510 Ha, wp = 0.21651 Ha, 1 Ha = 27.2114 eV
wq at kF = 0.27890 Ha, at 2kF = 0.57402 Ha
static 1/eps at kF: RPA 0.2924, PP 0.3974
RPA (w^2-wp^2)/(kF q)^2 at q = 0.05 kF: 0.6008
Sigma_x(0) = -0.30544 Ha, Sigma_x(kF) = -0.15272 Ha
COHSEX RPA: SEX(0) = -0.03282 Ha, SEX(kF) = -0.02730 Ha, COH = -0.23389 Ha
COHSEX RPA: Sigma(0) = -0.26670 Ha, Sigma(kF) = -0.26119 Ha, D = -0.00551 Ha
COHSEX PP: SEX(0) = -0.04128 Ha, SEX(kF) = -0.03559 Ha, COH = -0.19991 Ha
COHSEX PP: Sigma(0) = -0.24119 Ha, Sigma(kF) = -0.23550 Ha, D = -0.00570 Ha
COH PP closed form = -0.19991 Ha
PP dynamic SEX(0) = -0.03150 Ha, SEX(kF) = -0.03130 Ha
PP dynamic COH(0) = -0.15852 Ha, COH(kF) = -0.17018 Ha
1/lam coefficient = 0.06354 Ha; lam*excess at lam=1000: k=0 0.06351, kF 0.06348 Ha
1/lam^2 coefficient of D = 0.03109 Ha; numerical at lam=200: 0.03091 Ha
PP D minus PP-COHSEX D at lam=1: 0.01715 Ha
RPA ec = -0.04681 Ha, d(n ec)/dn = -0.05347 Ha
G0W0 Sigma_c(kF,eF) = -0.05347 Ha
G0W0 Sigma_c(0,0) = 0.11271 + 0.01680 i Ha
G0W0 Sigma_c(0,E0): contour 0.10698 + 0.01434 i, spectral 0.10698 + 0.01434 i Ha
largest relative f-sum error over q = 7.2e-13
PP Sigma_c(0,0) = 0.11542 Ha, Sigma_c(kF,eF) = -0.04876 Ha
PP: Re Sigma(0,0) = -0.19003 Ha, Sigma(kF,eF) = -0.20148 Ha, D = 0.01145 Ha
PP: Z0 = 0.5358, ZF = 0.6757, Z0*D = 0.00614 Ha, E0 = 0.00622 Ha
G0W0: Re Sigma(0,0) = -0.19273 Ha, Sigma(kF,eF) = -0.20619 Ha, D = 0.01346 Ha
G0W0: Z0 = 0.5747, ZF = 0.6367, Z0*D = 0.00773 Ha, E0 = 0.00773 Ha
G0W0 Z at E0 = 0.5758, Lorentzian width estimate at k=0 = 0.01651 Ha = 0.449 eV
bandwidth free: 0.11510 Ha = 3.132 eV, change +0.000 eV, ratio 1.0000
bandwidth Hartree-Fock: 0.26782 Ha = 7.288 eV, change +4.156 eV, ratio 2.3269
bandwidth COHSEX RPA: 0.12061 Ha = 3.282 eV, change +0.150 eV, ratio 1.0479
bandwidth COHSEX PP: 0.12080 Ha = 3.287 eV, change +0.155 eV, ratio 1.0495
bandwidth PP on-shell: 0.10364 Ha = 2.820 eV, change -0.312 eV, ratio 0.9005
bandwidth PP linearized: 0.10896 Ha = 2.965 eV, change -0.167 eV, ratio 0.9467
bandwidth PP full: 0.10888 Ha = 2.963 eV, change -0.169 eV, ratio 0.9460
bandwidth G0W0 on-shell: 0.10164 Ha = 2.766 eV, change -0.366 eV, ratio 0.8831
bandwidth G0W0 linearized: 0.10737 Ha = 2.922 eV, change -0.210 eV, ratio 0.9328
bandwidth G0W0 full: 0.10737 Ha = 2.922 eV, change -0.210 eV, ratio 0.9328
tests ok
```
